# Electron correlation in the gas-phase hydrolysis of disiloxane

## Problem

The breaking of a siloxane link by water can be modelled with the smallest molecule that contains such a link:

\[
\mathrm{H_3Si{-}O{-}SiH_3+H_2O\longrightarrow 2\,H_3SiOH}.
\]

Compute the electronic reaction energy in Hartree-Fock theory (HF) and in second-order Møller-Plesset theory (MP2), and determine how electron correlation changes it. Decide also whether the change is large enough to matter beside the approximations of the calculation.

The molecules are isolated closed shells with fixed nuclei. The reaction energy is products minus reactants,

\[
\Delta E=2E(\text{silanol})-E(\text{disiloxane})-E(\text{water}), \tag{1}
\]

so a positive value means that hydrolysis costs energy. Correlation energy here means what is added to the HF energy in the same basis and at the same geometry. Zero-point and thermal energies are not part of \(\Delta E\).

## First estimate by scaling

Both sides of the reaction contain two Si-O bonds, two O-H bonds, six Si-H bonds and four oxygen lone pairs. Valence electron pairs also balance: \(10+4=14\) for the reactants and \(2\times7=14\) for the products. If each kind of pair carried a fixed correlation energy, the correlation energies would cancel completely.

To see what can survive, let \(f(x)\) be the correlation energy of the molecule whose oxygen carries \(x\) silyl groups and \(2-x\) hydrogen atoms. Water, silanol and disiloxane have \(x=0,1,2\). The correlation part of (1) is

\[
\Delta E_{\rm corr}=2f(1)-f(2)-f(0)
=[f(1)-f(0)]-[f(2)-f(1)]. \tag{2}
\]

The reaction therefore compares the first replacement of H by SiH\(_3\) with the second. Three points can be written as \(f(x)=a+bx+cx^2\). Inserting this gives

\[
2(a+b+c)-(a+2b+4c)-a=-2c .
\]

The constant and the linear part drop out. A change of correlation energy that is the same at each replacement, however large, has no effect.

A rough size for the correlation energy of a valence pair is 0.05 hartree. With 1 hartree = 2625.5 kJ/mol, this is about 130 kJ/mol. Each replacement adds three pairs, hence about 390 kJ/mol in magnitude. If the two replacements differ by a trial fraction of 1 percent,

\[
|\Delta E_{\rm corr}|\sim 0.01\times390\ \text{kJ/mol}\approx4\ \text{kJ/mol}. \tag{3}
\]

The 1 percent is an assumption, so (3) is a scale and not a bound. The sign remains open. A calculation must determine the small difference between the two replacements.

## Solution

### From Hartree-Fock to MP2

Let \(\Phi\) be the HF determinant, \(H\) the electronic Hamiltonian and \(F\) the sum of the one-electron Fock operators. Define \(V=H-F\) and

\[
H(\lambda)=F+\lambda V,
\]

which is the full Hamiltonian at \(\lambda=1\). Expand the ground state as \(\Phi+\lambda\Psi_1+\lambda^2\Psi_2+\cdots\), with every correction orthogonal to \(\Phi\), and the energy as \(E_0+\lambda E_1+\lambda^2E_2+\cdots\). Equal powers of \(\lambda\) in the Schrödinger equation give

\[
F\Phi=E_0\Phi,\qquad (F-E_0)\Psi_1=-(V-E_1)\Phi, \tag{4}
\]

\[
(F-E_0)\Psi_2+(V-E_1)\Psi_1=E_2\Phi. \tag{5}
\]

Projecting the second equation of (4) on \(\Phi\) makes its left side zero, so \(E_1=\langle\Phi|V|\Phi\rangle\). Therefore

\[
E_0+E_1=\langle\Phi|F+V|\Phi\rangle=\langle\Phi|H|\Phi\rangle ,
\]

which is the HF electronic energy. Adding the nuclear repulsion gives the HF total energy. The correlation energy starts with \(E_2\). Projection of (5) on \(\Phi\) gives \(E_2=\langle\Phi|V|\Psi_1\rangle\).

Expand \(\Psi_1\) in excited determinants \(K\), with zeroth-order energies \(E_K\). From (4), its coefficients are

\[
c_K=\frac{\langle K|V|\Phi\rangle}{E_0-E_K},\qquad
E_2=\sum_K\frac{|\langle K|V|\Phi\rangle|^2}{E_0-E_K}. \tag{6}
\]

Single excitations do not contribute. Their matrix element of \(H\) vanishes because the HF energy is stationary under mixing of occupied and empty orbitals, and that of \(F\) vanishes because \(\Phi\) is an eigenstate of \(F\). Triple and higher excitations do not contribute because \(H\) acts on at most two electrons at once. Double excitations remain. For them \(F\) again has no off-diagonal element, so the numerator comes from the electron repulsion.

Use real spatial orbitals \(i,j\) (occupied) and \(a,b\) (empty), with energies \(e\). Define

\[
V_{ab}=(ia|jb)=\iint \frac{i(1)a(1)\,j(2)b(2)}{r_{12}}\,d1\,d2,
\qquad D=e_i+e_j-e_a-e_b
\]

in atomic units. The exchanged integral is \(V_{ba}=(ib|ja)\).

For electrons of opposite spin, each choice of \(i,j,a,b\) gives one determinant. Spin orthogonality removes exchange, and

\[
E_{\rm os}=\sum_{ijab}\frac{V_{ab}^2}{D}. \tag{7}
\]

For electrons of the same spin, the matrix element is \(V_{ab}-V_{ba}\). An unrestricted sum counts each determinant four times, because \(i,j\) and \(a,b\) can each be interchanged. There are two spin directions, so the prefactor is \(2/4=1/2\):

\[
E_{\rm ss}=\frac12\sum_{ijab}\frac{(V_{ab}-V_{ba})^2}{D}
=\sum_{ijab}\frac{V_{ab}(V_{ab}-V_{ba})}{D}. \tag{8}
\]

The last form follows because \(D\) is unchanged when \(a\) and \(b\) are interchanged, so the sums of \(V_{ab}^2/D\) and \(V_{ba}^2/D\) are equal. Adding (7) and (8),

\[
E_2=\sum_{ijab}\frac{V_{ab}(2V_{ab}-V_{ba})}{e_i+e_j-e_a-e_b}. \tag{9}
\]

In the reaction calculation \(i,j\) run over valence orbitals. The five core orbitals of each silicon atom and the one of oxygen stay doubly occupied.

Equation (9) was tested on water with O-H lengths of 0.96 Å, an angle of 104 degrees, the minimal STO-3G basis and all electrons included. Full configuration interaction, which diagonalises \(H(\lambda)\) among all determinants of that basis, was evaluated at \(\lambda=\pm0.03\). Since

\[
\frac{E(\lambda)+E(-\lambda)-2E(0)}{2\lambda^2}=E_2+\lambda^2E_4+\cdots,
\]

this gives \(E_2\) without (9). The results are \(-0.035802\) hartree from the derivative and \(-0.035799\) hartree from (9).

### Geometries and basis

The structures come from HF/6-31G* energy gradients, with the Si-O-Si angle held at 145 degrees. Here 6-31G* has five spherical d functions per shell. The usual six Cartesian ones raise its HF reaction energy by about 0.6 kJ/mol and change its correlation shift by about \(-0.2\) kJ/mol. If \(g\) is the gradient and \(K\) the approximate matrix of second derivatives, a displacement \(s\) changes the energy by \(g^Ts+\frac12s^TKs\). Its minimum is at \(s=-K^{-1}g\), where the energy is lower by \(\frac12g^TK^{-1}g\). The search stopped once this estimated gain was below \(2\times10^{-5}\) hartree, or 0.053 kJ/mol. The largest estimated gain left was 0.046 kJ/mol. This concerns the HF energy only. The correlation energy is not at a minimum at these structures, so a small error left in a bond length changes it in first order. Converging the structures tightly raises the main-basis HF reaction energy and the correlation shift by about 0.1 kJ/mol each, so the second decimal of the values below is not fixed by the method.

The Si-O length is 1.638 Å in disiloxane and 1.649 Å in silanol. The same geometries are used for HF and MP2, so their difference is not mixed with a change of structure. The main energies use the def2-TZVP basis, with the more diffuse def2-TZVPD set on oxygen.

Density fitting writes each two-electron integral as a sum of products of three-index quantities. Against conventional integrals in 6-31G*, it changes the HF reaction energy by \(-0.002\) kJ/mol and the correlation shift by 0.007 kJ/mol. The fitting set is designed for HF. In the larger basis, a set designed for correlation changes the shift by about \(-0.06\) kJ/mol.

### Reaction energies

The computed energies, in hartree, are:

| Molecule | HF | \(E_2\) |
|---|---:|---:|
| Disiloxane | −656.366120 | −0.471112 |
| Silanol | −366.209703 | −0.363628 |
| Water | −76.061698 | −0.256384 |

For HF, equation (1) gives

\[
\begin{aligned}
\Delta E_{\rm HF}
&=2(-366.209703)+656.366120+76.061698\\
&=0.008412\ \text{hartree}\approx22.1\ \text{kJ/mol}.
\end{aligned}
\]

For the correlation part,

\[
\begin{aligned}
\Delta E_2
&=2(-0.363628)+0.471112+0.256384\\
&=0.000240\ \text{hartree}\approx0.6\ \text{kJ/mol}.
\end{aligned}
\]

Hence

\[
\Delta E_{\rm MP2}=22.08+0.63=22.71\ \text{kJ/mol}=0.235\ \text{eV},
\]

compared with 0.229 eV for HF. Hydrolysis of this molecule is uphill in electronic energy at both levels. In this basis and at this Si-O-Si angle MP2 makes it slightly more so, by about 3 percent of the HF value. Opposite-spin pairs contribute 0.30 kJ/mol and same-spin pairs 0.33 kJ/mol, so the small total does not come from a cancellation between these two parts.

## Comparison of the estimate and the calculation

The first replacement of H by SiH\(_3\) changes \(E_2\) by

\[
-0.363628+0.256384=-0.107244\ \text{hartree},
\]

and the second by

\[
-0.471112+0.363628=-0.107484\ \text{hartree}.
\]

They differ by 0.22 percent of the first, less than the trial 1 percent in (3). Each is about 282 kJ/mol in magnitude, below the rough 390 kJ/mol. Both differences make the computed shift smaller than the estimated 4 kJ/mol.

The assumption of equal pairs is itself poor. Water has \(0.256384/4=0.064\) hartree per valence pair, whereas a replacement adds \(0.1072/3=0.036\) hartree per added pair. The cancellation does not need equal pairs. By (2), it needs equal replacement steps, and these are nearly equal here. The remaining shift is 0.033 percent of the 1909 kJ/mol of correlation energy in the two silanols.

Bond balance alone does not guarantee a small reaction energy. The same additive argument, applied to HF, would also predict zero, but HF gives 22 kJ/mol. Transfer between these molecules is thus much better for the MP2 correlation energy than for the HF energy, measured by the absolute remainder.

### Is the sign of the correlation shift settled?

A second basis gives a direct answer. In 6-31G*, at the same geometries,

\[
\Delta E_{\rm HF}=21.65\ \text{kJ/mol},\qquad
\Delta E_2=-1.68\ \text{kJ/mol},
\]

so MP2 gives 19.97 kJ/mol. From the smaller to the larger basis the HF value moves by 0.43 kJ/mol, while the correlation shift moves by 2.31 kJ/mol and changes sign. The larger basis is the better description, but it is not the complete-basis limit. With def2-QZVPPD on oxygen and def2-TZVPP on silicon and the hydroxyl hydrogens, the HF value rises by a further 0.7 kJ/mol and the correlation shift falls by about 0.6 kJ/mol, to about 0.1 kJ/mol. The MP2 reaction energy is then about 23.0 kJ/mol.

The next order of perturbation theory is a second measure. With \(\langle\Phi|\Psi_2\rangle=0\), the third-order equation projected on \(\Phi\) gives \(E_3=\langle\Phi|V-E_1|\Psi_2\rangle\). Taking the adjoint of (4), and then using (5),

\[
\begin{aligned}
E_3&=-\langle\Psi_1|F-E_0|\Psi_2\rangle\\
&=-\langle\Psi_1|E_2\Phi-(V-E_1)\Psi_1\rangle
=\langle\Psi_1|V-E_1|\Psi_1\rangle. \tag{10}
\end{aligned}
\]

The term with \(E_2\) vanishes because \(\Psi_1\) is orthogonal to \(\Phi\). Physically, (10) contains the interaction between the pair excitations that MP2 introduces. For the water test above, its orbital evaluation gives \(-0.009678\) hartree, and the third-order part of the full configuration-interaction energy gives \(-0.009679\) hartree.

For the reaction in 6-31G*, \(E_3\) adds 0.92 kJ/mol. The shift through third order is then \(-1.68+0.92=-0.76\) kJ/mol. Triple excitations and all higher orders are still missing, so this is a size for the next correction and not its final value.

### The soft Si-O-Si angle

Disiloxane bends easily, and HF and MP2 prefer different angles. With \(u=(180^\circ-\theta)^2\), the interpolation

\[
E(\theta)=a+bu+cu^2
\]

was fixed by energies at 135, 155 and 180 degrees in 6-31G*, with the other internal coordinates unchanged. At 145 degrees, which was not used in the fit, its largest error for the two methods is 0.028 kJ/mol.

Along this rigid bend the minimum is near 157 degrees for HF and 152 degrees for MP2. Moving there from 145 degrees lowers disiloxane by 0.87 kJ/mol in HF and by 0.28 kJ/mol in MP2. These are not fully relaxed structures. The Si-O bond shortens as the angle opens, and letting it adjust can move the minima by several degrees and the gains by a few tenths of a kJ/mol. Disiloxane is a reactant, so these gains raise the two reaction energies by the same amounts. With each method at its own rigid-bend angle, the MP2 reaction energy minus the HF one is no longer a correlation energy at one common geometry, as defined at the start. It also contains the effect of correlation on the angle. This difference changes by

\[
0.28-0.87=-0.59\ \text{kJ/mol}.
\]

If this small-basis change held in the larger basis, the difference there would fall from 0.63 to 0.04 kJ/mol. The sign of the correlation effect is therefore not settled. The shift at a common geometry also depends on the angle chosen. At 145 degrees it is at most about 2 kJ/mol in magnitude in the bases used. At 170 degrees, with the other coordinates relaxed by HF, it is about \(-2.7\) kJ/mol in the larger basis and about \(-4\) kJ/mol in 6-31G*. The calculations support a narrower statement: the correlation shift is a few kJ/mol at most over these angles and bases, and none makes the reaction downhill.

## Thermal meaning and silica

If all other terms are fixed, a reaction-energy shift multiplies the equilibrium constant by \(\exp(-\Delta E_2/RT)\). At 298.15 K, \(RT=2.479\) kJ/mol, and the main-basis value gives

\[
\exp(-0.63/2.479)\approx0.78 .
\]

The 6-31G* shift instead gives \(\exp(1.68/2.479)\approx2.0\). A shift of this size changes an equilibrium constant by a factor of order one.

Translation and rotation have a larger effect. Integrating the Boltzmann factor over the phase space of a molecule of mass \(M\) in volume \(\mathcal V\), and of a rigid rotor with principal moments \(I_1,I_2,I_3\), gives

\[
q_{\rm tr}=\frac{\mathcal V(2\pi Mk_BT)^{3/2}}{h^3},\qquad
q_{\rm rot}=\frac{8\pi^2(2\pi k_BT)^{3/2}\sqrt{I_1I_2I_3}}{\sigma h^3}.
\]

The symmetry number \(\sigma\) counts rotations that leave the molecule unchanged: 2 for disiloxane, 2 for water and 1 for silanol. There are two molecules on each side, so the common factors cancel at equal standard concentrations. With \(q=M^{3/2}\sqrt{I_1I_2I_3}/\sigma\),

\[
\Delta G_{\rm tr,rot}
=-RT\ln\frac{q_{\rm silanol}^2}{q_{\rm disiloxane}\,q_{\rm water}}
=-11.5\ \text{kJ/mol}.
\]

For water, the lightest rotor, the classical rotational formula gives 0.984 times the sum over quantum levels. The symmetry numbers alone contribute \(-RT\ln4=-3.4\) kJ/mol. Adding the whole term to the MP2 energy leaves \(22.7-11.5=11.2\) kJ/mol. This is a partial sum and not the reaction free energy, because zero-point energy, thermal vibrations and internal rotations are missing and have not been sized.

In polishing, silica meets a liquid, often an alkaline slurry near room temperature. The fixed angle of 145 degrees is roughly typical of silica glass, but the SiH\(_3\) groups are not: silicon in silica is bound to four oxygen atoms. The surface also has strained links, hydrogen bonds and ionised silanols. If opening a link releases a strain energy \(S\), the model energy becomes \(\Delta E-S\), so about 23 kJ/mol, or 0.24 eV per link, would bring the MP2 value to zero. The hydrogen bond between two isolated water molecules is worth roughly 20 kJ/mol. A net gain or loss of one bond of that strength would also move the result by nearly its full size. The strain energy was not computed, but a change of about 20 kJ/mol from either source would be much larger than the correlation shifts found here. A removal rate would further require reaction barriers and transport, which a reaction energy does not contain.

The remaining computed values are in the numerical output below.

## Values computed for the example and the checks

```
Geometry: HF/6-31G*, Si-O-Si angle held fixed
Fixed Si-O-Si angle: 145.0 degrees
disiloxane Si-O length: 1.638 angstrom
silanol Si-O length: 1.649 angstrom
silanol O-H length: 0.946 angstrom
silanol Si-O-H angle: 119.1 degrees
water O-H length: 0.947 angstrom
water H-O-H angle: 105.5 degrees
Largest estimated remaining geometry gain: 0.046 kJ/mol
Energies: def2-TZVP, with def2-TZVPD on O; frozen core
disiloxane HF energy: -656.366120 hartree
disiloxane MP2 correlation energy: -0.471112 hartree
silanol HF energy: -366.209703 hartree
silanol MP2 correlation energy: -0.363628 hartree
water HF energy: -76.061698 hartree
water MP2 correlation energy: -0.256384 hartree
HF reaction energy: 22.08 kJ/mol = 0.2289 eV
Opposite-spin correlation shift: 0.30 kJ/mol
Same-spin correlation shift: 0.33 kJ/mol
Total MP2 correlation shift: 0.63 kJ/mol
MP2 reaction energy: 22.71 kJ/mol = 0.2354 eV
Correlation energy of both silanols: -1909.4 kJ/mol
Shift / correlation energy of both silanols: 0.033 percent
HF/6-31G* best angle in 135-180 scan: 157.1 degrees
HF/6-31G* disiloxane angle relaxation: 0.87 kJ/mol
MP2/6-31G* best angle in 135-180 scan: 151.6 degrees
MP2/6-31G* disiloxane angle relaxation: 0.28 kJ/mol
Change of correlation shift on angle relaxation, 6-31G*: -0.59 kJ/mol
Largest bending-curve test error: 0.028 kJ/mol
6-31G* HF reaction energy: 21.65 kJ/mol
6-31G* MP2 correlation shift: -1.68 kJ/mol
Further MP3 shift, 6-31G*: 0.92 kJ/mol
Density-fitting error, HF: -0.002 kJ/mol
Density-fitting error, correlation: 0.007 kJ/mol
Water test E2, orbital formula: -0.035799 hartree
Water test E2, full-CI derivative: -0.035802 hartree
Water test E3, orbital formula: -0.009678 hartree
Water test E3, full-CI derivative: -0.009679 hartree
Temperature for thermal estimates: 298.15 K
Equilibrium factor from correlation shift: 0.775
Translation-rotation free-energy change: -11.54 kJ/mol
Water rotor classical/quantum ratio: 0.9844
```
